# Exterior complex scaling on a grid: outgoing waves and laser gauges: a program that tests the result

```python
"""Exterior complex scaling (ECS) on a grid, one electron in 1D, atomic units.

Contour: R(x) = x for |x| <= R0, R(x) = +-[R0 + (|x|-R0) exp(i theta)] outside.
Scaled function: phi(x) = psi(R(x)), continuous, with the slope jump
phi'(R0+) = exp(i theta) phi'(R0-).  Results under test:
  * a three-point stencil with complex steps produces this jump;
  * outgoing waves exp(ikR) decay at the rate k sin(theta) for every k > 0;
  * corner reflection is k^2 h^2 sin(theta)/8, end reflection exp(-2kL sin(theta));
  * velocity gauge has a propagator norm with a bound independent of L, while in
    length gauge the norm grows as exp(|change of A| L sin(theta)).
h: grid step, A: vector potential, E = -dA/dt, H_V = (p+A)^2/2, H_L = p^2/2 + xE.
"""
import numpy as np
from scipy.linalg import solve_banded, expm
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
theta = np.pi / 6
R0, L, h = 10.0, 60.0, 0.1
sin_t = np.sin(theta)


class Grid:
    """Interior nodes of a contour grid with zero values at both ends."""

    def __init__(self, inner, layer, step, angle):
        half = int(round((inner + layer) / step))
        x = step * np.arange(-half, half + 1)
        depth = np.maximum(np.abs(x) - inner, 0.0)
        z = np.sign(x) * (np.minimum(np.abs(x), inner) + depth * np.exp(1j * angle))
        dz = np.diff(z)
        left, right = dz[:-1], dz[1:]
        self.x, self.z, self.step = x[1:-1], z[1:-1], step
        self.mass = (left + right) / 2
        self.up = -1 / (2 * self.mass * right)
        self.lo = -1 / (2 * self.mass * left)
        self.dg = -(self.up + self.lo)
        self.slope = 1 / (2 * self.mass)      # first derivative: +slope, -slope
        self.inside = np.abs(self.x) <= inner + step / 4


def banded(lo, dg, up):
    ab = np.zeros((3, len(dg)), complex)
    ab[0, 1:], ab[1], ab[2, :-1] = up[:-1], dg, lo[1:]
    return ab


def apply_tri(lo, dg, up, f):
    out = dg * f
    out[:-1] += up[:-1] * f[1:]
    out[1:] += lo[1:] * f[:-1]
    return out


def dense(lo, dg, up):
    return np.diag(dg) + np.diag(up[:-1], 1) + np.diag(lo[1:], -1)


# ---------- stationary scattering: wave driven from x = 0 ----------
def scatter(k, step, with_jump=True):
    g = Grid(R0, L, step, theta)
    sel = g.x > step / 2
    x = g.x[sel]
    if with_jump:
        lo, dg, up = g.lo[sel], g.dg[sel], g.up[sel]
    else:  # slope wrongly kept continuous: real steps, rotated kinetic factor
        inv_q = np.where(x > R0, np.exp(2j * theta), 1.0 + 0j)
        inv_q[np.abs(x - R0) < step / 4] = (1 + np.exp(2j * theta)) / 2
        lo = up = -1 / (2 * step**2 * inv_q)
        dg = -2 * up
    rhs = np.zeros(len(x), complex)
    rhs[0] = -lo[0]
    phi = solve_banded((1, 1), banded(lo, dg - k**2 / 2, up), rhs)
    kappa = np.arccos(1 - (k * step)**2 / 2) / step     # wave number on the lattice
    pick = [int(round(2 / step)) - 1, int(round(7 / step)) - 1]
    waves = np.array([[np.exp(1j * kappa * x[j]), np.exp(-1j * kappa * x[j])]
                      for j in pick])
    out_amp, back_amp = np.linalg.solve(waves, phi[pick])
    return x, phi, abs(back_amp / out_amp)


print(f"theta = {np.degrees(theta):.1f} deg, R0 = {R0:.1f} bohr, "
      f"L = {L:.1f} bohr, h = {h:.2f} bohr")
x, phi, _ = scatter(1.0, h)
c = int(round(R0 / h)) - 1
slope_in = (3 * phi[c] - 4 * phi[c - 1] + phi[c - 2]) / (2 * h)
slope_out = (-3 * phi[c] + 4 * phi[c + 1] - phi[c + 2]) / (2 * h)
jump = slope_out / slope_in
assert abs(jump - np.exp(1j * theta)) < 0.01
print(f"slope ratio at R0, grid  : {jump.real:.4f} {jump.imag:+.4f} i")
print(f"slope ratio exp(i theta) : {np.cos(theta):.4f} {np.sin(theta):+.4f} i")

for k in (0.5, 1.0, 2.0):
    x, phi, _ = scatter(k, h)
    i1, i2 = c + int(round(5 / h)), c + int(round(10 / h))
    rate = np.log(abs(phi[i1] / phi[i2])) / (x[i2] - x[i1])
    assert abs(rate / (k * sin_t) - 1) < 0.01
    print(f"k = {k:.1f}: decay rate grid {rate:.4f}, k sin(theta) {k*sin_t:.4f} 1/bohr")
for k in (0.05, 0.1):
    r = scatter(k, h)[2]
    law = np.exp(-2 * k * L * sin_t)
    assert abs(r / law - 1) < 0.01
    print(f"k = {k:.2f}: |r| grid {r:.3e}, end-wall law {law:.3e}")
for k, step in ((1.0, h), (2.0, h), (2.0, h / 2)):
    r = scatter(k, step)[2]
    law = (k * step)**2 * sin_t / 8
    assert abs(r / law - 1) < 0.03       # next order is (k h)^2 relative
    print(f"k = {k:.1f}, h = {step:.2f}: |r| grid {r:.3e}, corner law {law:.3e}")
for k in (0.5, 2.0):
    r = scatter(k, h, with_jump=False)[2]
    assert abs(r / np.tan(theta / 2) - 1) < 0.01
    print(f"k = {k:.1f}, no slope jump: |r| grid {r:.4f}, "
          f"tan(theta/2) {np.tan(theta/2):.4f}")

# ---------- spectrum of the scaled Hamiltonian with the well ----------
g = Grid(R0, 15.0, 0.25, theta)
well = np.where(g.inside, -np.exp(-g.x**2), 0.0)
top = np.linalg.eigvals(dense(g.lo, g.dg + well, g.up)).imag.max()
assert top < 1e-8
print(f"largest Im(eigenvalue), scaled well: {top:.1e} hartree")

# ---------- propagator norms for two layer lengths, constant field ----------
field, duration, pieces = 0.5, 2.0, 20
norms = {}
for layer in (15.0, 30.0):
    g = Grid(5.0, layer, 0.25, theta)
    kin = dense(g.lo, g.dg, g.up)
    mom = -1j * dense(-g.slope, 0 * g.slope, g.slope)
    u_len = expm(-1j * duration * (kin + field * np.diag(g.z)))
    u_vel = np.eye(len(g.x), dtype=complex)
    dt_n = duration / pieces
    for n in range(pieces):
        a_mid = -field * (n + 0.5) * dt_n
        gen = kin + a_mid * mom + a_mid**2 / 2 * np.eye(len(g.x))
        u_vel = expm(-1j * dt_n * gen) @ u_vel
    norms[layer] = (np.linalg.norm(u_len, 2), np.linalg.norm(u_vel, 2))
    print(f"layer {layer:.0f} bohr: propagator norm length {norms[layer][0]:.3e}, "
          f"velocity {norms[layer][1]:.4f}")
growth = np.log(norms[30.0][0] / norms[15.0][0]) / 15.0
assert abs(growth / (field * duration * sin_t) - 1) < 0.02
assert abs(norms[30.0][1] / norms[15.0][1] - 1) < 0.05
print(f"log-norm growth per layer length {growth:.4f}, "
      f"|dA| sin(theta) {field*duration*sin_t:.4f} 1/bohr")

# ---------- laser pulse ----------
A0, omega, cycles, steps = 1.0, 0.5, 4, 2000
T = cycles * 2 * np.pi / omega
dt = T / steps


def vector_potential(t):
    return A0 * np.sin(np.pi * t / T)**2 * np.sin(omega * t)


def propagate(g, pot, psi, gauge, count=steps, error=0.0):
    """Crank-Nicolson steps; error = random error per step / total norm."""
    rng = np.random.default_rng(1)
    psi = psi.astype(complex)
    half = 0.5j * dt
    peak = 0.0
    for n in range(count):
        t = n * dt
        if gauge == "velocity":
            a = vector_potential(t + dt / 2)
            lo, up = g.lo + 1j * a * g.slope, g.up - 1j * a * g.slope
            dg = g.dg + pot + a**2 / 2
        else:
            e = -(vector_potential(t + dt) - vector_potential(t)) / dt
            lo, up, dg = g.lo, g.up, g.dg + pot + e * g.z
        rhs = psi - half * apply_tri(lo, dg, up, psi)
        psi = solve_banded((1, 1), banded(half * lo, 1 + half * dg, half * up),
                           rhs, check_finite=False)
        if error:
            noise = rng.standard_normal(len(psi)) + 1j * rng.standard_normal(len(psi))
            psi = psi + error * np.linalg.norm(psi) * noise / np.linalg.norm(noise)
        peak = max(peak, np.linalg.norm(psi) * np.sqrt(g.step))
    return psi, peak


# Volkov packet: grid against the analytically continued exact solution
ecs = Grid(R0, L, h, theta)
count = 800
start = np.pi**-0.25 * np.exp(-ecs.z**2 / 2)
packet, _ = propagate(ecs, 0.0, start, "velocity", count)
mids = vector_potential((np.arange(count) + 0.5) * dt)
shift, phase, t_end = mids.sum() * dt, (mids**2).sum() * dt / 2, count * dt


def volkov(position):
    w = 1 + 1j * t_end
    return (np.pi**-0.25 / np.sqrt(w)
            * np.exp(-(position - shift)**2 / (2 * w) - 1j * phase))


outer = ~ecs.inside
volkov_error = np.abs(packet - volkov(ecs.z))[outer].max()
assert volkov_error < 5e-3
j = int(np.argmin(np.abs(ecs.x - (R0 + 10))))
print(f"Volkov packet, t = {t_end:.2f} a.u., shift {shift:.3f} bohr")
print(f"max error in layer {volkov_error:.1e}, max |phi| in layer "
      f"{np.abs(packet[outer]).max():.4f} (bohr^-1/2)")
print(f"10 bohr deep: scaled |phi| {abs(packet[j]):.3e}, "
      f"unscaled |psi| {abs(volkov(ecs.x[j])):.3e} (bohr^-1/2)")


# ---------- ionization of the well -exp(-x^2) ----------
def ground_state(g, pot):
    f = np.exp(-g.z**2 / 2).astype(complex)
    ab = banded(g.lo, g.dg + pot + 0.4, g.up)
    for _ in range(60):
        f = solve_banded((1, 1), ab, f)
        f = f / np.sqrt(np.sum(g.mass * f * f))
    if f[len(f) // 2].real < 0:
        f = -f
    return f, np.sum(g.mass * f * apply_tri(g.lo, g.dg + pot, g.up, f))


box = Grid(R0, 140.0, h, 0.0)
pot_box = np.where(box.inside, -np.exp(-box.x**2), 0.0)
pot_ecs = np.where(ecs.inside, -np.exp(-ecs.x**2), 0.0)
psi_box, e_box = ground_state(box, pot_box)
psi_ecs, e_ecs = ground_state(ecs, pot_ecs)
assert abs(e_box - e_ecs) < 1e-8
print(f"pulse: A0 = {A0:.1f} a.u., omega = {omega:.1f} hartree, {cycles} cycles, "
      f"T = {T:.2f} a.u., dt = {dt:.4f} a.u.")
print(f"ground energy {e_ecs.real:.5f} hartree = {e_ecs.real*HARTREE_EV:.3f} eV; "
      f"|scaled - unscaled| {abs(e_box-e_ecs):.1e} hartree")

reference = {}
for gauge in ("velocity", "length"):
    final, _ = propagate(box, pot_box, psi_box, gauge)
    reference[gauge] = final[box.inside]
    if gauge == "velocity":
        escaped = h * np.sum(np.abs(final[~box.inside])**2)
gauge_gap = np.sqrt(h) * np.linalg.norm(reference["velocity"] - reference["length"])
assert escaped > 0.01          # otherwise absorption would not be tested
assert gauge_gap < 0.05        # the two gauges differ by space- and time-step errors
print(f"probability outside R0 after pulse, unscaled box: {escaped:.4f}")
print(f"inner difference of the two gauges, unscaled box: {gauge_gap:.1e}")

solver_error = 1e-10
result = {}
for gauge in ("velocity", "length"):
    for err in (0.0, solver_error):
        final, peak = propagate(ecs, pot_ecs, psi_ecs, gauge, error=err)
        diff = np.sqrt(h) * np.linalg.norm(final[ecs.inside] - reference[gauge])
        result[gauge, err] = diff
        print(f"ECS {gauge}, added error {err:.0e}: inner error {diff:.2e}, "
              f"peak norm {peak:.2e}")
assert result["velocity", 0.0] < 5e-3
assert result["velocity", solver_error] < 5e-3
assert result["length", solver_error] > 1.0

print("ALL CHECKS PASSED")
```

Printed output:

```
theta = 30.0 deg, R0 = 10.0 bohr, L = 60.0 bohr, h = 0.10 bohr
slope ratio at R0, grid  : 0.8614 +0.5026 i
slope ratio exp(i theta) : 0.8660 +0.5000 i
k = 0.5: decay rate grid 0.2501, k sin(theta) 0.2500 1/bohr
k = 1.0: decay rate grid 0.5004, k sin(theta) 0.5000 1/bohr
k = 2.0: decay rate grid 1.0033, k sin(theta) 1.0000 1/bohr
k = 0.05: |r| grid 4.979e-02, end-wall law 4.979e-02
k = 0.10: |r| grid 2.481e-03, end-wall law 2.479e-03
k = 1.0, h = 0.10: |r| grid 6.262e-04, corner law 6.250e-04
k = 2.0, h = 0.10: |r| grid 2.519e-03, corner law 2.500e-03
k = 2.0, h = 0.05: |r| grid 6.262e-04, corner law 6.250e-04
k = 0.5, no slope jump: |r| grid 0.2678, tan(theta/2) 0.2679
k = 2.0, no slope jump: |r| grid 0.2656, tan(theta/2) 0.2679
largest Im(eigenvalue), scaled well: 3.4e-11 hartree
layer 15 bohr: propagator norm length 4.122e+02, velocity 1.0645
layer 30 bohr: propagator norm length 7.453e+05, velocity 1.0710
log-norm growth per layer length 0.5000, |dA| sin(theta) 0.5000 1/bohr
Volkov packet, t = 20.11 a.u., shift 1.348 bohr
max error in layer 1.8e-04, max |phi| in layer 0.1491 (bohr^-1/2)
10 bohr deep: scaled |phi| 1.618e-03, unscaled |psi| 1.090e-01 (bohr^-1/2)
pulse: A0 = 1.0 a.u., omega = 0.5 hartree, 4 cycles, T = 50.27 a.u., dt = 0.0251 a.u.
ground energy -0.47761 hartree = -12.996 eV; |scaled - unscaled| 6.2e-12 hartree
probability outside R0 after pulse, unscaled box: 0.9559
inner difference of the two gauges, unscaled box: 1.8e-03
ECS velocity, added error 0e+00: inner error 2.18e-04, peak norm 1.00e+00
ECS velocity, added error 1e-10: inner error 2.18e-04, peak norm 1.00e+00
ECS length, added error 0e+00: inner error 3.37e-04, peak norm 1.00e+00
ECS length, added error 1e-10: inner error 3.13e+18, peak norm 2.45e+28
ALL CHECKS PASSED
```
